# Quantum Correction Factors for the Infrared Absorption of a Harmonic O-H Stretch: a program that tests the result

```python
"""Quantum correction of a classical infrared spectrum, harmonic O-H stretch.

Result under test: exact absorption / standard-corrected classical absorption
    = (x/2) coth(x/2),   x = hbar*omega/(kB*T),
where the standard correction multiplies the classical dipole spectrum by
2/(1+exp(-x)). The harmonic correction x/(1-exp(-x)) is exact for this model.
Energies are in cm^-1, lengths in angstrom; q is the bond displacement.
A band strength is the sum of wavenumber * net population * |q matrix element|^2.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import expm

WAVENUMBER = 3500.0          # cm^-1
TEMPERATURE = 300.0          # K
MASS_U = 16.0 * 1.0 / 17.0   # reduced mass from round masses, u
DIPOLE_SLOPE = 1.0           # debye per angstrom
ANHARMONICITY = 85.0         # cm^-1, rough typical hydroxyl value
DIPOLE_CURVATURE = 0.5       # 1/angstrom, illustrative value; dipole ~ q + c q^2

CM = const.h * const.c * 100.0                 # joule per cm^-1
KB = const.k / CM                              # cm^-1 per kelvin
MASS = MASS_U * const.atomic_mass
KINETIC = const.hbar**2 / (2 * MASS) / CM * 1e20   # hbar^2/2m, cm^-1 A^2
SPRING = WAVENUMBER**2 / (2 * KINETIC)             # m omega^2, cm^-1/A^2


def q_none(x):
    return 1.0 + 0.0 * x


def q_standard(x):
    return 2.0 / (1.0 + np.exp(-x))


def q_harmonic(x):
    return x / (1.0 - np.exp(-x))


def q_schofield(x):
    return np.exp(x / 2)


def deficit(x):
    return (x / 2) / np.tanh(x / 2)


def solve_grid(potential, left, right, step):
    """Eigenstates on a uniform grid with the sinc-function kinetic energy."""
    count = int(round((right - left) / step)) + 1
    q = left + step * np.arange(count)
    d = np.arange(count)[:, None] - np.arange(count)[None, :]
    safe = np.where(d == 0, 1, d)
    kin = np.where(d == 0, np.pi**2 / 3, 2.0 / safe**2) * (1.0 - 2.0 * (d % 2))
    levels, states = np.linalg.eigh(KINETIC / step**2 * kin + np.diag(potential(q)))
    return q, levels, states


def populations(levels, temperature):
    weights = np.exp(-(levels - levels[0]) / (KB * temperature))
    return weights / weights.sum()


def quantum_band(levels, elements, temperature, low, high):
    """Upward minus downward transitions with gaps between low and high."""
    p = populations(levels, temperature)
    gap = levels[None, :] - levels[:, None]
    net = gap * (p[:, None] - p[None, :]) * elements**2
    return net[(gap > low) & (gap < high)].sum()


def classical_weight(temperature, steps=1000):
    """Spectral weight at +omega from Boltzmann-weighted Verlet trajectories."""
    kt = KB * temperature
    axis = np.linspace(-7, 7, 41) * np.sqrt(kt / SPRING)
    q, v = np.meshgrid(axis, axis)             # v = dq/d(omega t)
    prob = np.exp(-0.5 * SPRING * (q**2 + v**2) / kt)
    prob /= prob.sum()
    start, h, total = q.copy(), 2 * np.pi / steps, 0.0
    for i in range(steps):
        total += np.sum(prob * start * q) * np.cos(i * h)
        v = v - 0.5 * h * q
        q = q + h * v
        v = v - 0.5 * h * q
    return total / steps


def corrected_band(weight, factor, temperature):
    x = WAVENUMBER / (KB * temperature)
    return WAVENUMBER * (1 - np.exp(-x)) * factor(x) * weight


# Harmonic oscillator: diagonalisation against trajectories
grid, levels, states = solve_grid(lambda q: 0.5 * SPRING * q**2, -1.2, 1.2, 0.01)
q_elements = states.T @ (grid[:, None] * states)
assert abs(levels[1] - levels[0] - WAVENUMBER) < 1e-4
window = (0.5 * WAVENUMBER, 1.5 * WAVENUMBER)
for temp in (300.0, 1000.0, 3000.0):
    x_test = WAVENUMBER / (KB * temp)
    exact_band = quantum_band(levels, q_elements, temp, *window)
    weight_cl = classical_weight(temp)
    assert abs(exact_band / KINETIC - 1) < 1e-6    # independent of temperature
    assert abs(weight_cl / (KB * temp / (2 * SPRING)) - 1) < 1e-4
    ratio = exact_band / corrected_band(weight_cl, q_standard, temp)
    assert abs(ratio / deficit(x_test) - 1) < 1e-4
    ratio_har = exact_band / corrected_band(weight_cl, q_harmonic, temp)
    assert abs(ratio_har - 1) < 1e-4
    # mean square displacement and Kubo-transformed average
    pops = populations(levels, temp)
    q2_quantum = np.sum(pops[:, None] * q_elements**2)
    assert abs(q2_quantum / (2 * weight_cl) / deficit(x_test) - 1) < 1e-4
    nodes, node_weights = np.polynomial.legendre.leggauss(40)
    reduced = (levels - levels[0]) / (KB * temp)
    partition = np.exp(-reduced).sum()
    kubo = 0.0
    for u, w in zip((nodes + 1) / 2, node_weights / 2):
        kubo += w * np.exp(-(1 - u) * reduced) @ q_elements**2 @ np.exp(-u * reduced)
    assert abs(kubo / partition / (2 * weight_cl) - 1) < 1e-4

# Detailed balance and the low-frequency limit
for factor in (q_standard, q_harmonic, q_schofield):
    for value in (0.3, 4.0, 16.0):
        assert abs(factor(value) / (np.exp(value) * factor(-value)) - 1) < 1e-10
assert abs(q_none(4.0) / (np.exp(4.0) * q_none(-4.0)) - 1) > 0.5
s = sp.symbols("s", positive=True)
series = sp.series(s / 2 * sp.cosh(s / 2) / sp.sinh(s / 2), s, 0, 4).removeO()
assert sp.simplify(series - 1 - s**2 / 12) == 0

# Two coupled modes: number basis against classical phase-space propagation
bare, temp_pair = np.array([3500.0, 1600.0]), 900.0
coupling = 0.35 * bare[0] * bare[1]


def position(size, frequency):
    ladder = np.diag(np.sqrt(np.arange(1, size)), 1)
    return (ladder + ladder.T) / np.sqrt(2 * frequency)


n1, n2 = 16, 24
x1 = np.kron(position(n1, bare[0]), np.eye(n2))
x2 = np.kron(np.eye(n1), position(n2, bare[1]))
h0 = np.add.outer(bare[0] * (np.arange(n1) + 0.5), bare[1] * (np.arange(n2) + 0.5))
pair_levels, pair_states = np.linalg.eigh(np.diag(h0.ravel()) + coupling * x1 @ x2)
pair_x1 = pair_states.T @ x1 @ pair_states
strongest = np.argsort(pair_x1[0]**2)[-2:]
pair_freq = np.sort(pair_levels[strongest] - pair_levels[0])
hessian = np.array([[bare[0]**2, coupling], [coupling, bare[1]**2]])
flow = np.block([[np.zeros((2, 2)), np.eye(2)], [-hessian, np.zeros((2, 2))]])
covariance = KB * temp_pair * np.block(
    [[np.linalg.inv(hessian), np.zeros((2, 2))], [np.zeros((2, 2)), np.eye(2)]])
times = np.linspace(0, 0.02, 201)
corr = np.array([(expm(flow * t) @ covariance)[0, 0] for t in times])
cosines = np.cos(np.outer(times, pair_freq))
amplitudes = np.linalg.lstsq(cosines, corr, rcond=None)[0]
assert np.max(abs(cosines @ amplitudes - corr)) < 1e-4 * corr[0]
pair_ratio = []
for freq, amp in zip(pair_freq, amplitudes):
    xk = freq / (KB * temp_pair)
    exact_line = quantum_band(pair_levels, pair_x1, temp_pair, freq - 20, freq + 20)
    standard_line = freq * (1 - np.exp(-xk)) * q_standard(xk) * amp / 2
    pair_ratio.append(exact_line / standard_line)
    assert abs(pair_ratio[-1] / deficit(xk) - 1) < 1e-3


# Morse oscillator with the same fundamental: size of neglected anharmonicity
def morse_ratios(anharm, curvature, step=0.01):
    """Exact/standard, exact/harmonic, quantum and mean classical wavenumber."""
    we = WAVENUMBER + 2 * anharm
    depth, a = we**2 / (4 * anharm), np.sqrt(anharm / KINETIC)
    q, lev, vec = solve_grid(lambda r: depth * (1 - np.exp(-a * r))**2, -0.6, 1.8, step)
    elements = vec.T @ ((q + curvature * q**2)[:, None] * vec)
    exact = quantum_band(lev, elements, TEMPERATURE, *window)
    kt = KB * TEMPERATURE
    u, w = np.polynomial.laguerre.laggauss(24)
    phase = 2 * np.pi * np.arange(256) / 256
    norm = std = har = centre = 0.0
    for energy, wt in zip(u * kt / depth, w):      # energy in units of depth
        root = np.sqrt(energy)
        y = np.log((1 + root * np.cos(phase)) / (1 - energy))
        slope = np.fft.ifft(1j * np.fft.fftfreq(256, 1 / 256) * np.fft.fft(y)).real
        total = (1 - np.exp(-y))**2 + (1 - energy) * slope**2
        assert np.max(abs(total - energy)) < 1e-8  # the orbit conserves energy
        omega = we * np.sqrt(1 - energy)
        disp = y / a
        first = abs(np.mean((disp + curvature * disp**2) * np.exp(-1j * phase)))**2
        density = wt / np.sqrt(1 - energy)
        x = omega / kt
        norm += density
        std += density * omega * (1 - np.exp(-x)) * q_standard(x) * first
        har += density * omega * (1 - np.exp(-x)) * q_harmonic(x) * first
        centre += density * omega**2 * (1 - np.exp(-x)) * q_standard(x) * first
    return exact * norm / std, exact * norm / har, lev[1] - lev[0], centre / std


x0 = WAVENUMBER / (KB * TEMPERATURE)
main_factor = deficit(x0)
assert abs(main_factor - 8.4) < 0.05
assert abs(morse_ratios(0.5, 0.0)[0] / main_factor - 1) < 0.01
morse = {c: morse_ratios(ANHARMONICITY, c)
         for c in (-DIPOLE_CURVATURE, 0.0, DIPOLE_CURVATURE)}
assert abs(morse[0.0][2] - WAVENUMBER) < 0.1
for result in morse.values():
    assert abs(result[0] / main_factor - 1) < 0.15
grid_shift = morse_ratios(ANHARMONICITY, 0.0, 0.02)[0] - morse[0.0][0]
assert abs(grid_shift) < 1e-3

# Integrated intensities in km/mol
debye = 1e-21 / const.c
slope_si = DIPOLE_SLOPE * debye / 1e-10
to_km = (const.N_A * 2 * np.pi * 100 * 1e-20 * slope_si**2
         / (6 * const.epsilon_0 * const.hbar * const.c) / 1000)
exact_km = to_km * quantum_band(levels, q_elements, TEMPERATURE, *window)
closed_km = const.N_A * slope_si**2 / (12 * const.epsilon_0 * const.c**2 * MASS) / 1000
assert abs(exact_km / closed_km - 1) < 1e-6
weight_300 = classical_weight(TEMPERATURE)
q2_300 = np.sum(populations(levels, TEMPERATURE)[:, None] * q_elements**2)

print(f"wavenumber: {WAVENUMBER:.0f} cm^-1")
print(f"temperature: {TEMPERATURE:.0f} K")
print(f"reduced mass: {MASS_U:.4f} u")
print(f"dipole slope: {DIPOLE_SLOPE:.2f} D/angstrom")
print(f"thermal energy kB*T: {KB * TEMPERATURE:.2f} cm^-1")
print(f"x = hbar*omega/(kB*T): {x0:.4f} (no unit)")
print(f"exp(-x): {np.exp(-x0):.3e} (no unit)")
print(f"exact/standard, formula: {main_factor:.4f} (no unit)")
numeric = quantum_band(levels, q_elements, TEMPERATURE, *window) / corrected_band(
    weight_300, q_standard, TEMPERATURE)
print(f"exact/standard, grid and trajectories: {numeric:.4f} (no unit)")
print(f"standard as share of exact: {100 / main_factor:.2f} percent")
print(f"exact integrated intensity: {exact_km:.3f} km/mol")
for name, factor in (("no", q_none), ("standard", q_standard),
                     ("harmonic", q_harmonic), ("Schofield", q_schofield)):
    band = to_km * corrected_band(weight_300, factor, TEMPERATURE)
    print(f"{name} correction: factor {factor(x0):.4f}, intensity {band:.3f} km/mol, "
          f"corrected/exact {band / exact_km:.4f}")
print(f"quantum rms displacement: {np.sqrt(q2_300):.5f} angstrom")
print(f"classical rms displacement: {np.sqrt(2 * weight_300):.5f} angstrom")
print(f"classical temperature with the quantum mean square: {TEMPERATURE * main_factor:.0f} K")
for nu in (100.0, 500.0, 1600.0, 3200.0, 3600.0):
    print(f"exact/standard at {nu:.0f} cm^-1, 300 K: {deficit(nu / (KB * 300)):.4f}")
print(f"coupled-mode test: bare {bare[0]:.0f} and {bare[1]:.0f} cm^-1, {temp_pair:.0f} K")
for freq, ratio in zip(pair_freq, pair_ratio):
    print(f"coupled line {freq:.1f} cm^-1: exact/standard {ratio:.4f}, "
          f"formula {deficit(freq / (KB * temp_pair)):.4f}")
print(f"Morse anharmonicity (rough): {ANHARMONICITY:.0f} cm^-1")
print(f"Morse harmonic wavenumber: {WAVENUMBER + 2 * ANHARMONICITY:.0f} cm^-1")
for c, result in morse.items():
    print(f"Morse, dipole curvature {c:+.1f} /angstrom: exact/standard {result[0]:.3f}, "
          f"exact/harmonic {result[1]:.3f}")
print(f"Morse quantum fundamental: {morse[0.0][2]:.1f} cm^-1")
print(f"Morse mean classical line: {morse[0.0][3]:.1f} cm^-1")
print(f"Morse factor shift, grid step 0.02 against 0.01 angstrom: {grid_shift:.1e}")
print("every check passed")
```

Printed output:

```
wavenumber: 3500 cm^-1
temperature: 300 K
reduced mass: 0.9412 u
dipole slope: 1.00 D/angstrom
thermal energy kB*T: 208.51 cm^-1
x = hbar*omega/(kB*T): 16.7857 (no unit)
exp(-x): 5.129e-08 (no unit)
exact/standard, formula: 8.3929 (no unit)
exact/standard, grid and trajectories: 8.3929 (no unit)
standard as share of exact: 11.91 percent
exact integrated intensity: 44.897 km/mol
no correction: factor 1.0000, intensity 2.675 km/mol, corrected/exact 0.0596
standard correction: factor 2.0000, intensity 5.349 km/mol, corrected/exact 0.1191
harmonic correction: factor 16.7857, intensity 44.897 km/mol, corrected/exact 1.0000
Schofield correction: factor 4415.4504, intensity 11810.086 km/mol, corrected/exact 263.0481
quantum rms displacement: 0.07154 angstrom
classical rms displacement: 0.02469 angstrom
classical temperature with the quantum mean square: 2518 K
exact/standard at 100 cm^-1, 300 K: 1.0191
exact/standard at 500 cm^-1, 300 K: 1.4388
exact/standard at 1600 cm^-1, 300 K: 3.8403
exact/standard at 3200 cm^-1, 300 K: 7.6735
exact/standard at 3600 cm^-1, 300 K: 8.6327
coupled-mode test: bare 3500 and 1600 cm^-1, 900 K
coupled line 1476.0 cm^-1: exact/standard 1.4259, formula 1.4259
coupled line 3554.1 cm^-1: exact/standard 2.8603, formula 2.8603
Morse anharmonicity (rough): 85 cm^-1
Morse harmonic wavenumber: 3670 cm^-1
Morse, dipole curvature -0.5 /angstrom: exact/standard 8.151, exact/harmonic 0.931
Morse, dipole curvature +0.0 /angstrom: exact/standard 8.564, exact/harmonic 0.978
Morse, dipole curvature +0.5 /angstrom: exact/standard 8.984, exact/harmonic 1.026
Morse quantum fundamental: 3500.0 cm^-1
Morse mean classical line: 3650.6 cm^-1
Morse factor shift, grid step 0.02 against 0.01 angstrom: 9.1e-13
every check passed
```
